# Threshold thickness for an undoped hole gas in GaN on AlN: test program

```python
# RESULT UNDER TEST
# Undoped strained GaN (thickness t) on metal-polar AlN first holds a hole gas at
#     t_th = (phi_v + E1) / (e F),   F = (sigma - sigma_b) / eps_GaN
# at T = 0, in the mean-field (Hartree) approximation and for t well above the
# Airy length.
# phi_v   : E_F - E_V at the pinned GaN surface = gap - phi_n
# sigma   : magnitude of the negative fixed interface charge
# sigma_b : part of sigma whose field lines end in the AlN
# E1      : hole confinement energy above the interface band edge; it depends on
#           the field F and on the valence offset (GaN edge above AlN edge)
# Internal units: eV, nm, charges as numbers per nm^2. Hole energy is E_F - E_V.
# Coordinate x: AlN at x < 0, GaN at 0 < x < t, surface at x = t.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
COUL = const.e / const.epsilon_0 * 1e9                   # e/eps0, V nm
KB = const.k / const.e                                   # eV/K
PER_CM2 = 1e14                                           # nm^-2 to cm^-2

# Rough illustrative parameters. A surface that gives up about sigma electrons may
# pin nearer mid-gap (larger phi_n), which makes the threshold thinner.
sigma_uC = 8.0                                  # uC/cm^2
sigma = sigma_uC * 1e-2 / const.e * 1e-18       # nm^-2
gap, phi_n, offset = 3.5, 0.8, 0.7              # eV
phi_v = gap - phi_n
eps_gan, eps_aln = 10.0, 9.0
m_gan, m_aln, m_plane = 2.0, 3.0, 1.5           # in free-electron masses
monolayer = 0.26                                # nm
buffer_nm, phi_back = 500.0, 3.0                # nm, eV

airy_zero = -ai_zeros(1)[0][0]
slope_zero = -ai_zeros(1)[1][0]


def airy_length(field, mass=m_gan):
    return (KIN / mass / field) ** (1 / 3)


def bound_level(field, dev, mass=m_gan):
    """Confinement energy from matching an Airy function to the AlN tail."""
    length = airy_length(field, mass)
    unit = field * length
    top = min(airy_zero, dev / unit)
    if top <= slope_zero:
        raise ValueError("offset too small to bind a hole")

    def mismatch(root):
        ai, aip = airy(-root)[:2]
        kappa = np.sqrt(max(m_aln * (dev - root * unit) / KIN, 0.0))
        return aip - mass / m_aln * kappa * length * ai
    return unit * brentq(mismatch, slope_zero, top)


def threshold(surface=phi_v, charge=sigma, dev=offset, back=0.0, mass=m_gan):
    field = COUL * (charge - back) / eps_gan
    level = bound_level(field, dev, mass)
    return (surface + level) / field, field, level


def threshold_buffer(surface, dev, thickness, back_energy):
    """Threshold with insulating AlN of finite thickness."""
    level = bound_level(COUL * sigma / eps_gan, dev)
    for _ in range(50):
        back = eps_aln * (back_energy + level - dev) / (COUL * thickness)
        t, field, level = threshold(surface, dev=dev, back=back)
    return t


# ---- Independent finite-difference Poisson and Schroedinger solvers ----
def make_grid(t, aln, step):
    n_gan = int(round(t / step))
    h = t / n_gan
    n_aln = int(round(aln / h))
    x = (np.arange(-n_aln, n_gan) + 0.5) * h
    return x, h, n_aln


def hole_potential(grid, surface, dev, holes=None, back_energy=None):
    x, h, n_aln = grid
    eps = np.where(x > 0, eps_gan, eps_aln)
    links = 2 / (1 / eps[1:] + 1 / eps[:-1]) / h
    right = 2 * eps_gan / h
    left = 0.0 if back_energy is None else 2 * eps_aln / h
    charge = np.zeros(len(x)) if holes is None else holes * h
    charge = charge.copy()
    charge[n_aln - 1:n_aln + 1] -= sigma / 2
    rhs = COUL * charge
    rhs[-1] += right * surface
    if back_energy is not None:
        rhs[0] += left * (back_energy - dev)
    band = np.zeros((3, len(x)))
    band[0, 1:] = -links
    band[2, :-1] = -links
    band[1] = np.r_[left, links] + np.r_[links, right]
    return solve_banded((1, 1), band, rhs) + np.where(x < 0, dev, 0.0)


def lowest_hole(grid, potential):
    x, h, _ = grid
    mass = np.where(x > 0, m_gan, m_aln)
    hop = KIN / (0.5 * (mass[1:] + mass[:-1])) / h**2
    diagonal = potential + np.r_[2 * KIN / m_aln / h**2, hop] \
        + np.r_[hop, 2 * KIN / m_gan / h**2]
    energy, vector = eigh_tridiagonal(diagonal, -hop, select="i",
                                      select_range=(0, 0))
    return energy[0], vector[:, 0]**2 / h


def hole_density(t, temperature, step=0.02, plane_mass=m_plane):
    """Self-consistent areal density of the lowest subband, nm^-2."""
    grid = make_grid(t, 3.0, step)
    states = plane_mass / (2 * np.pi * KIN)
    kt = KB * temperature
    shape = lowest_hole(grid, hole_potential(grid, phi_v, offset))[1]

    def imbalance(p):
        rho, last = shape.copy(), np.inf
        for _ in range(100):
            energy, new = lowest_hole(
                grid, hole_potential(grid, phi_v, offset, p * rho))
            if abs(energy - last) < 1e-7:
                break
            last = energy
            rho = 0.3 * rho + 0.7 * new
        else:
            raise AssertionError("self-consistency not reached")
        return p - states * kt * np.logaddexp(0.0, -energy / kt)
    return brentq(imbalance, 0.0, sigma, xtol=1e-9)


t_th, field, level = threshold()
t_classical = phi_v / field
unit = field * airy_length(field)
min_offset = slope_zero * unit

# Airy level against diagonalization
grid = make_grid(t_th, 3.0, 0.01)
energy, shape = lowest_hole(grid, hole_potential(grid, phi_v, offset))
level_fd = energy - (phi_v - field * t_th)
assert abs(level_fd - level) < 3e-3       # grid error of the diagonalization

# Binding condition: offsets on either side of the predicted minimum
wide = make_grid(4.0, 20.0, 0.02)
pot = hole_potential(wide, phi_v, 0.8 * min_offset)
assert lowest_hole(wide, pot)[0] > pot[0]
pot = hole_potential(wide, phi_v, 1.2 * min_offset)
e_weak = lowest_hole(wide, pot)[0]
assert e_weak < pot[0] - 0.005
assert abs(e_weak - (phi_v - field * 4.0)
           - bound_level(field, 1.2 * min_offset)) < 3e-3

# Finite buffer: find the pinning energy that puts the level at E_F in a full
# stack, then ask the formula for the thickness. AlN tilt in E1 is neglected.
stack = make_grid(3.6, 54.0, 0.02)
for dev in (0.5, 0.9):
    pin = brentq(lambda s: lowest_hole(stack, hole_potential(
        stack, s, dev, back_energy=phi_back))[0], 1.5, 4.5, xtol=1e-7)
    assert abs(threshold_buffer(pin, dev, 54.0, phi_back) - 3.6) < 0.015

# Onset at low temperature and initial slope
x, h, _ = grid
cumulative = np.cumsum(shape) * h - 0.5 * shape * h
eps_x = np.where(x > 0, eps_gan, eps_aln)
stiffness = COUL * np.sum(cumulative**2 / eps_x) * h
slope = field / (2 * np.pi * KIN / m_plane + stiffness)
p_below = hole_density(t_th - 0.05, 10.0, 0.01)
p_above = hole_density(t_th + 0.05, 10.0, 0.01)
assert p_below < 1e-6
assert abs(p_above / (0.05 * slope) - 1) < 0.06   # finite step, grid and 10 K

# Subtracting the offset from the barrier gives a thickness without holes
t_subtracted = (phi_v - offset) / field
p_subtracted = hole_density(t_subtracted, 300.0)
assert p_subtracted < 1e-6
t_low, t_high = threshold(dev=0.5)[0], threshold(dev=0.9)[0]
assert t_low < t_th < t_high

# Equilibrium densities above threshold and approach to the thin-sheet law. A common
# Fermi level is assumed: direct tunnelling to the surface is far slower at 13 nm
# than at threshold.
thicknesses = (5.0, 8.0, 13.0)
densities = [hole_density(t, 300.0) for t in thicknesses]
sheet_law = [sigma * (1 - t_classical / t) for t in thicknesses]
errors = [abs(s / p - 1) for s, p in zip(sheet_law, densities)]
assert errors[2] < errors[0] and errors[2] < 0.1

# Unintentional donors: depletion formula against accumulated band bending
donors, phi_bulk = 1e17 * 1e-21, 5.9              # nm^-3, eV
bending = phi_bulk + level - offset
back_donor = np.sqrt(2 * eps_aln * donors * bending / COUL)
depth = np.linspace(0, buffer_nm, 50001)
dz = depth[1] - depth[0]
field_sum = np.cumsum(np.full(len(depth), COUL * donors / eps_aln)) * dz
width = depth[np.searchsorted(np.cumsum(field_sum) * dz, bending)]
assert width < 0.99 * buffer_nm
assert abs(donors * width / back_donor - 1) < 2e-3
t_donor = threshold(back=back_donor)[0]

# Sizes of other neglected effects
t_buffer = threshold_buffer(phi_v, offset, buffer_nm, phi_back)
sigma_relaxed_uC = 5.0
t_relaxed = threshold(charge=sigma * sigma_relaxed_uC / sigma_uC)[0]
t_pin_low = threshold(surface=phi_v - 0.3)[0]
t_pin_high = threshold(surface=phi_v + 0.3)[0]
t_light = threshold(mass=1.0)[0]
p_room = hole_density(t_th, 300.0)
p_room_two = hole_density(t_th, 300.0, plane_mass=2 * m_plane)
tunnel_mass = 0.2
action = 2 / field * quad(lambda u: np.sqrt(
    tunnel_mass / KIN * u * (gap - u) / gap), 0, phi_v)[0]
transfer_time = const.h / (level * const.e) * np.exp(action)
drop = field * t_th
assert drop < gap


def show(label, value, unit_name, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


show("Interface charge magnitude", sigma_uC, "uC/cm2", ".1f")
show("Same as number density", sigma * PER_CM2, "cm^-2", ".3e")
show("GaN gap", gap, "eV", ".2f")
show("Surface pinning below conduction edge", phi_n, "eV", ".2f")
show("Surface E_F above valence edge", phi_v, "eV", ".2f")
show("Valence offset", offset, "eV", ".2f")
show("Relative permittivity GaN", eps_gan, "", ".1f")
show("Relative permittivity AlN", eps_aln, "", ".1f")
show("c-axis hole mass GaN", m_gan, "m0", ".1f")
show("c-axis hole mass AlN", m_aln, "m0", ".1f")
show("In-plane hole mass", m_plane, "m0", ".1f")
show("GaN field at threshold", field * 10, "MV/cm", ".2f")
show("Airy length", airy_length(field), "nm")
show("Energy unit e F l", unit, "eV", ".4f")
show("Dimensionless level root", level / unit, "", ".4f")
show("Confinement energy E1 (matching)", level, "eV", ".4f")
show("Confinement energy E1 (diagonalization)", level_fd, "eV", ".4f")
show("E1 for infinite barrier", airy_zero * unit, "eV", ".4f")
show("Smallest offset that binds a hole", min_offset, "eV")
show("Classical threshold", t_classical, "nm")
show("Threshold with confinement", t_th, "nm")
show("Threshold in monolayers of 0.26 nm", t_th / monolayer, "", ".1f")
show("Thickness if offset is wrongly subtracted", t_subtracted, "nm")
show("Threshold, offset 0.5 eV", t_low, "nm")
show("Threshold, offset 0.9 eV", t_high, "nm")
show("Hole density 0.05 nm above threshold, 10 K", p_above * PER_CM2,
     "cm^-2", ".2e")
show("Initial slope dp/dt", slope * PER_CM2, "cm^-2 per nm", ".2e")
for t, p, s in zip(thicknesses, densities, sheet_law):
    print(f"t = {t:.0f} nm, 300 K: p = {p * PER_CM2:.2e} cm^-2, "
          f"sheet law {s * PER_CM2:.2e} cm^-2")
show("Threshold, 500 nm insulating AlN, back energy 3 eV", t_buffer, "nm")
show("Threshold, AlN donors 1e17 cm^-3, bulk energy 5.9 eV", t_donor, "nm")
show("Donor depletion width in AlN", width, "nm", ".0f")
show("Threshold, charge reduced to 5 uC/cm2", t_relaxed, "nm")
show("Threshold, surface energy 0.3 eV lower", t_pin_low, "nm")
show("Threshold, surface energy 0.3 eV higher", t_pin_high, "nm")
show("Threshold, GaN c-axis mass 1.0 m0", t_light, "nm")
show("Hole density at threshold, 300 K", p_room * PER_CM2, "cm^-2", ".2e")
show("Same, density of states doubled", p_room_two * PER_CM2, "cm^-2", ".2e")
show("Potential drop across GaN at threshold", drop, "eV")
show("Tunnelling exponent at threshold, mass 0.2 m0", action, "", ".1f")
show("Rough interface-surface transfer time at threshold", transfer_time, "s", ".0e")
print("all assertions hold")
```

Printed output:

```
Interface charge magnitude: 8.0 uC/cm2
Same as number density: 4.993e+13 cm^-2
GaN gap: 3.50 eV
Surface pinning below conduction edge: 0.80 eV
Surface E_F above valence edge: 2.70 eV
Valence offset: 0.70 eV
Relative permittivity GaN: 10.0
Relative permittivity AlN: 9.0
c-axis hole mass GaN: 2.0 m0
c-axis hole mass AlN: 3.0 m0
In-plane hole mass: 1.5 m0
GaN field at threshold: 9.04 MV/cm
Airy length: 0.276 nm
Energy unit e F l: 0.2496 eV
Dimensionless level root: 1.6056
Confinement energy E1 (matching): 0.4008 eV
Confinement energy E1 (diagonalization): 0.4007 eV
E1 for infinite barrier: 0.5836 eV
Smallest offset that binds a hole: 0.254 eV
Classical threshold: 2.988 nm
Threshold with confinement: 3.432 nm
Threshold in monolayers of 0.26 nm: 13.2
Thickness if offset is wrongly subtracted: 2.214 nm
Threshold, offset 0.5 eV: 3.393 nm
Threshold, offset 0.9 eV: 3.456 nm
Hole density 0.05 nm above threshold, 10 K: 7.76e+11 cm^-2
Initial slope dp/dt: 1.56e+13 cm^-2 per nm
t = 5 nm, 300 K: p = 1.67e+13 cm^-2, sheet law 2.01e+13 cm^-2
t = 8 nm, 300 K: p = 2.97e+13 cm^-2, sheet law 3.13e+13 cm^-2
t = 13 nm, 300 K: p = 3.78e+13 cm^-2, sheet law 3.85e+13 cm^-2
Threshold, 500 nm insulating AlN, back energy 3 eV: 3.449 nm
Threshold, AlN donors 1e17 cm^-3, bulk energy 5.9 eV: 3.591 nm
Donor depletion width in AlN: 236 nm
Threshold, charge reduced to 5 uC/cm2: 5.335 nm
Threshold, surface energy 0.3 eV lower: 3.100 nm
Threshold, surface energy 0.3 eV higher: 3.764 nm
Threshold, GaN c-axis mass 1.0 m0: 3.482 nm
Hole density at threshold, 300 K: 1.19e+12 cm^-2
Same, density of states doubled: 1.43e+12 cm^-2
Potential drop across GaN at threshold: 3.101 eV
Tunnelling exponent at threshold, mass 0.2 m0: 10.8
Rough interface-surface transfer time at threshold: 5e-10 s
all assertions hold
```
